# Two-Frequency Leakage Compensation with Frequency-Dependent Coercive Voltage in Hafnia Capacitors: a program that tests the result

```python
"""
Two-frequency dynamic leakage compensation of a ferroelectric capacitor.
Result under test: for Gaussian switching peaks of fixed width sigma centred at
Vc(f) and Vc(f/k), with Vc(f) > Vc(f/k), the compensated switching current
    k/(k-1) * [J(f) - J(f/k)]
is negative below V* = mean(Vc) - sigma^2 ln(k)/delta, delta = Vc(f)-Vc(f/k).
The lobe charge, depth, peak moments and visibility threshold are tested too,
and so is the claim that memoryless switching kinetics give no such lobe.
Units: V, uC/cm2, uF/cm2, uA/cm2, Hz.  d = delta/sigma, x = (V-Vc(f/k))/sigma.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erf, gamma, ndtr

thickness_nm = 10.0
eps_r = 30.0
pr = 20.0
switched = 2 * pr
amplitude = 3.0
freq = 1000.0
ratio = 2.0
vc_fast = 1.2
beta = 0.08
sigma = 0.10
leak_scale = 1000.0      # uA/cm2
leak_volt = 0.5          # V
area_cm2 = 2.5e-5
series_ohm = 100.0
cap = epsilon_0 * eps_r / (thickness_nm * 1e-9) * 100.0   # F/m2 -> uF/cm2
ramp = 4 * freq * amplitude
volt = np.linspace(-amplitude, amplitude, 60001)


def phi(x):
    return np.exp(-x * x / 2) / np.sqrt(2 * np.pi)


def leakage(v):
    return leak_scale * np.sinh(v / leak_volt)


def slow_vc(k, b=beta):
    return vc_fast * k ** (-b)


def measured(f, vc, direction=1):
    """Current from the time derivative of stored charge, plus leakage."""
    v = direction * volt
    time = (volt + amplitude) / (4 * f * amplitude)
    charge = cap * v + pr * erf((v - direction * vc) / (np.sqrt(2) * sigma))
    return np.gradient(charge, time) + leakage(v)


def compensated(k, b=beta, direction=1):
    fast = measured(freq, vc_fast, direction)
    slow = measured(freq / k, slow_vc(k, b), direction)
    return k / (k - 1) * (fast - slow)


def density(v, k, width_slow=sigma):
    """Compensated switching charge per volt, divided by total charge."""
    g_fast = phi((v - vc_fast) / sigma) / sigma
    g_slow = phi((v - slow_vc(k)) / width_slow) / width_slow
    return (k * g_fast - g_slow) / (k - 1)


def negative_charge(y):
    return trapezoid(np.clip(-y, 0, None), volt)


def lobe_fraction(d, k):
    s = np.log(k) / d
    return (ndtr(d / 2 - s) - k * ndtr(-d / 2 - s)) / (k - 1)


def extremum(d, k, lobe=True):
    """Position x and value (unit: total charge/sigma) of lobe or peak."""
    def condition(x):
        return np.log(k * (x - d) / x) + x * d - d * d / 2
    if lobe:
        x = brentq(condition, -200.0, -1e-12)
    else:
        x = brentq(condition, d + 1e-12, d + 50.0)
    return x, phi(x) * d / ((x - d) * (k - 1))


# Waveform simulation against the derived formulas, for two frequency ratios
for k in (ratio, 5.0):
    v2 = slow_vc(k)
    shift = vc_fast - v2
    d = shift / sigma
    current = compensated(k)
    formula = ramp * (cap + switched * density(volt, k))
    assert np.max(abs(current - formula)) < 1e-5 * np.max(formula)
    part = (current / ramp - cap) / switched
    i_min, i_max = np.argmin(part), np.argmax(part)
    assert part[i_min] < 0
    i_zero = i_min + np.argmax(part[i_min:] > 0)
    v_star = (vc_fast + v2) / 2 - sigma**2 * np.log(k) / shift
    assert abs(volt[i_zero] - v_star) < 3e-4
    assert abs(negative_charge(part) - lobe_fraction(d, k)) < 1e-5
    mean = trapezoid(volt * part, volt)
    variance = trapezoid((volt - mean) ** 2 * part, volt)
    assert abs(trapezoid(part, volt) - 1) < 1e-6
    assert abs(mean - (vc_fast + shift / (k - 1))) < 1e-5
    assert abs(variance - (sigma**2 - k * shift**2 / (k - 1) ** 2)) < 1e-5
    for index, is_lobe in ((i_min, True), (i_max, False)):
        x, value = extremum(d, k, is_lobe)
        assert abs(volt[index] - (v2 + sigma * x)) < 3e-4
        assert abs(part[index] * sigma - value) < 1e-5

# Falling branch: the spurious lobe has the opposite sign and voltage
falling = compensated(ratio, direction=-1) / ramp + cap
i_fall = np.argmax(falling)
assert falling[i_fall] > 0 and -volt[i_fall] < 0

# Without dispersion the compensation is exact
ideal = ramp * (cap + switched * phi((volt - vc_fast) / sigma) / sigma)
assert np.max(abs(compensated(ratio, 0.0) - ideal)) < 1e-5 * np.max(ideal)

# Main example
vc_slow = slow_vc(ratio)
delta = vc_fast - vc_slow
d = delta / sigma
v_star = (vc_fast + vc_slow) / 2 - sigma**2 * np.log(ratio) / delta
fraction = lobe_fraction(d, ratio)
x_lobe, y_lobe = extremum(d, ratio)
x_peak, y_peak = extremum(d, ratio, False)
v_lobe = vc_slow + sigma * x_lobe
v_peak = vc_slow + sigma * x_peak
depth = -y_lobe * switched / sigma


def total(v):
    return cap + switched * density(v, ratio)


edge_low = brentq(total, -amplitude, v_lobe)
edge_high = brentq(total, v_lobe, v_star)


def half_switched(v):
    up = ratio * ndtr((v - vc_fast) / sigma) - ndtr((v - vc_slow) / sigma)
    return up / (ratio - 1) - 0.5


v_loop = brentq(half_switched, vc_slow, vc_fast + 5 * sigma)
apparent_width = np.sqrt(sigma**2 - ratio * delta**2 / (ratio - 1) ** 2)


def threshold_beta(width):
    def excess(dd):
        return -extremum(dd, ratio)[1] * switched / width - cap
    d_crit = brentq(excess, 0.05, 3.0)
    return -np.log(1 - d_crit * width / vc_fast) / np.log(ratio)


beta_narrow = threshold_beta(sigma)
beta_broad = threshold_beta(2 * sigma)
assert np.min(compensated(ratio, 0.98 * beta_narrow)) > 0
assert np.min(compensated(ratio, 1.02 * beta_narrow)) < 0

# Shifting the slow curve before subtraction: a peak of unchanged shape is
# restored, leakage is left over
slow_shifted = np.interp(volt - delta, volt, measured(freq / ratio, vc_slow))
factor = ratio / (ratio - 1)
aligned = factor * (measured(freq, vc_fast) - slow_shifted)
residue = factor * (leakage(volt) - leakage(volt - delta))
inside = volt > -amplitude + 2 * delta
error = abs(aligned - ideal - residue)[inside]
assert np.max(error) < 1e-5 * np.max(ideal)

# Kinetic models: rate = attempt * exp(-barrier/V), H = integral of rate dt
positive = np.linspace(0.05, amplitude, 29501)


def kinetic_fraction(f, barriers, weights, exponent):
    p = np.zeros_like(positive)
    for barrier, weight in zip(barriers, weights):
        rate = 1e9 * np.exp(-barrier / positive)
        h = cumulative_trapezoid(rate, positive, initial=0)
        h = h / (4 * f * amplitude)
        p += weight * (1 - np.exp(-h**exponent))
    return p


spread = np.linspace(-2, 2, 9)
weights = phi(spread) / np.sum(phi(spread))
barriers = 10.8 * (1 + 0.05 * spread)
p_fast = kinetic_fraction(freq, barriers, weights, 1)
p_slow = kinetic_fraction(freq / ratio, barriers, weights, 1)
kinetic_shift = trapezoid(p_slow - p_fast, positive)
kinetic_current = np.gradient(ratio * p_fast - p_slow, positive) / (ratio - 1)
assert kinetic_shift > 0.03
assert np.min(kinetic_current) > -1e-5 * np.max(kinetic_current)
g_fast = kinetic_fraction(freq, [10.8], [1.0], 2)
g_slow = kinetic_fraction(freq / ratio, [10.8], [1.0], 2)
growth_shift = trapezoid(g_slow - g_fast, positive)
growth_lobe = np.max(g_slow - ratio * g_fast) / (ratio - 1)
assert abs(growth_lobe - (2 ** (2 / 3) - 1 - 2 ** (-4 / 3))) < 1e-4

# Weibull peak with the same mean and standard deviation at the fast sweep


def weibull_cv(m):
    return np.sqrt(gamma(1 + 2 / m) / gamma(1 + 1 / m) ** 2 - 1)


def weibull_lobe(m):
    scale = vc_fast / gamma(1 + 1 / m)
    fast = -np.expm1(-((positive / scale) ** m))
    slow = -np.expm1(-((positive / (scale * ratio ** (-beta))) ** m))
    return np.max(slow - ratio * fast) / (ratio - 1)


shape = brentq(lambda m: weibull_cv(m) - sigma / vc_fast, 2, 60)
tail_lobe = weibull_lobe(shape)
assert beta * shape > 1 and tail_lobe > 1e-4
assert weibull_lobe(0.9 / beta) < 1e-12

# Sizes of neglected effects. The series voltage drop follows the instantaneous
# current, so it does not displace the peaks rigidly. It leaves the lobe charge
# almost unchanged; series_lobe is the value for a rigid displacement instead.
width_slow = sigma * ratio ** (-beta)
width_lobe = negative_charge(density(volt, ratio, width_slow))
peak_current = np.max(ideal)
drop = series_ohm * area_cm2 * peak_current * 1e-6
extra_shift = drop * (1 - 1 / ratio)
series_lobe = lobe_fraction((delta + extra_shift) / sigma, ratio)
drift_error = factor * 0.1 * leakage(v_lobe)
field = amplitude / thickness_nm * 10.0   # V/nm -> MV/cm

print(f"film thickness: {thickness_nm:.1f} nm; permittivity: {eps_r:.0f}")
print(f"remanent polarization Pr: {pr:.1f} uC/cm2; Q = {switched:.1f} uC/cm2")
print(f"amplitude: {amplitude:.1f} V; frequencies: {freq:.0f}, {freq/ratio:.0f} Hz")
print(f"fast ramp: {ramp:.0f} V/s; frequency ratio k: {ratio:.0f}")
print(f"dispersion exponent beta: {beta:.3f}; peak width: {sigma:.3f} V")
print(f"leakage law: {leak_scale/1000:.1f} mA/cm2 * sinh(V/{leak_volt:.1f} V)")
print(f"capacitance per area: {cap:.3f} uF/cm2")
print(f"coercive voltages fast, slow: {vc_fast:.4f}, {vc_slow:.4f} V")
print(f"shift delta: {delta*1000:.2f} mV; d = delta/sigma: {d:.4f}")
print(f"switching-current sign change V*: {v_star:.4f} V")
print(f"lobe bottom x: {x_lobe:.4f}; voltage: {v_lobe:.4f} V")
print(f"switching lobe depth: {depth:.3f} uF/cm2")
print(f"switching lobe depth: {ramp*depth/1000:.2f} mA/cm2")
print(f"dielectric current: {ramp*cap/1000:.2f} mA/cm2")
print(f"lobe depth / dielectric current: {depth/cap:.3f}")
print(f"total current at lobe bottom: {ramp*total(v_lobe)/1000:.2f} mA/cm2")
print(f"total current negative from {edge_low:.4f} to {edge_high:.4f} V")
print(f"lobe charge fraction q: {100*fraction:.3f} %")
print(f"lobe charge = loop dip, dielectric charge removed: {switched*fraction:.3f} uC/cm2")
print(f"positive peak charge: {switched*(1+fraction):.3f} uC/cm2")
print(f"compensated peak x: {x_peak:.4f}; voltage: {v_peak:.4f} V")
print(f"peak height / true switching peak: {y_peak/phi(0):.4f}")
print(f"compensated mean voltage: {vc_fast+delta/(ratio-1):.4f} V")
print(f"loop zero-crossing voltage, dielectric charge removed: {v_loop:.4f} V")
print(f"apparent rms width: {apparent_width:.4f} V")
print(f"threshold beta, width {sigma:.2f} V: {beta_narrow:.4f}")
print(f"threshold beta, width {2*sigma:.2f} V: {beta_broad:.4f}")
print(f"aligned: leakage residue at Vc: {factor*(leakage(vc_fast)-leakage(vc_slow))/1000:.3f} mA/cm2")
print(f"aligned: leakage residue at {amplitude:.0f} V: {residue[-1]/1000:.2f} mA/cm2")
print(f"leakage at {amplitude:.0f} V: {leakage(amplitude)/1000:.2f} mA/cm2")
print(f"memoryless kinetics: mean shift {kinetic_shift*1000:.1f} mV")
print(f"memoryless lobe charge: {100*max(0, np.max(p_slow-ratio*p_fast))/(ratio-1):.3f} %")
print(f"growth kinetics: mean shift {growth_shift*1000:.1f} mV")
print(f"growth-kinetics lobe charge, single barrier: {100*growth_lobe:.2f} %")
print(f"matched Weibull shape m: {shape:.3f}; beta*m: {beta*shape:.3f}")
print(f"matched Weibull lobe charge: {100*tail_lobe:.3f} %")
print(f"slow width if proportional to Vc: {width_slow:.4f} V")
print(f"lobe charge with that width: {100*width_lobe:.3f} %")
print(f"device area: {area_cm2:.2e} cm2; series resistance: {series_ohm:.0f} ohm")
print(f"true peak current density: {peak_current/1e6:.3f} A/cm2")
print(f"series voltage drop at peak: {drop*1000:.2f} mV")
print(f"estimated extra separation of half-switched voltages: {extra_shift*1000:.2f} mV")
print(f"lobe charge for a rigid extra shift of that size (not the effect of the resistor): {100*series_lobe:.3f} %")
print(f"leakage at lobe bottom: {leakage(v_lobe)/1000:.3f} mA/cm2")
print(f"error from 10 % leakage drift there: {drift_error/1000:.3f} mA/cm2")
print(f"maximum film field: {field:.2f} MV/cm")
print("all assertions hold")
```

Printed output:

```
film thickness: 10.0 nm; permittivity: 30
remanent polarization Pr: 20.0 uC/cm2; Q = 40.0 uC/cm2
amplitude: 3.0 V; frequencies: 1000, 500 Hz
fast ramp: 12000 V/s; frequency ratio k: 2
dispersion exponent beta: 0.080; peak width: 0.100 V
leakage law: 1.0 mA/cm2 * sinh(V/0.5 V)
capacitance per area: 2.656 uF/cm2
coercive voltages fast, slow: 1.2000, 1.1353 V
shift delta: 64.73 mV; d = delta/sigma: 0.6473
switching-current sign change V*: 1.0606 V
lobe bottom x: -1.3517; voltage: 1.0001 V
switching lobe depth: 20.728 uF/cm2
switching lobe depth: 248.73 mA/cm2
dielectric current: 31.88 mA/cm2
lobe depth / dielectric current: 7.803
total current at lobe bottom: -216.86 mA/cm2
total current negative from 0.8605 to 1.0570 V
lobe charge fraction q: 6.431 %
lobe charge = loop dip, dielectric charge removed: 2.572 uC/cm2
positive peak charge: 42.572 uC/cm2
compensated peak x: 0.9660; voltage: 1.2319 V
peak height / true switching peak: 1.2738
compensated mean voltage: 1.2647 V
loop zero-crossing voltage, dielectric charge removed: 1.2483 V
apparent rms width: 0.0402 V
threshold beta, width 0.10 V: 0.0458
threshold beta, width 0.20 V: 0.1083
aligned: leakage residue at Vc: 1.351 mA/cm2
aligned: leakage residue at 3 V: 48.99 mA/cm2
leakage at 3 V: 201.71 mA/cm2
memoryless kinetics: mean shift 66.3 mV
memoryless lobe charge: 0.000 %
growth kinetics: mean shift 68.1 mV
growth-kinetics lobe charge, single barrier: 19.06 %
matched Weibull shape m: 14.709; beta*m: 1.177
matched Weibull lobe charge: 1.201 %
slow width if proportional to Vc: 0.0946 V
lobe charge with that width: 5.180 %
device area: 2.50e-05 cm2; series resistance: 100 ohm
true peak current density: 1.947 A/cm2
series voltage drop at peak: 4.87 mV
estimated extra separation of half-switched voltages: 2.43 mV
lobe charge for a rigid extra shift of that size (not the effect of the resistor): 7.179 %
leakage at lobe bottom: 3.628 mA/cm2
error from 10 % leakage drift there: 0.726 mA/cm2
maximum film field: 3.00 MV/cm
all assertions hold
```
